# Switching temperatures of a magnetic bit under linear heating: verification in Python

```python
"""
Result under test: a magnetic bit escapes at k(T) = f0 exp(-E/(kB T)) while the
temperature rises linearly at r (K/s). The density of first-switching
temperatures peaks at Tp, where x = E/(kB Tp) solves x^2 exp(x) = f0 E/(kB r),
and dTp/d(ln r) = Tp/(x + 2).
E: barrier (eV), f0: attempt frequency (1/s), T0: starting temperature (K),
h: reversing field / anisotropy field, K: effective anisotropy, V: volume.
Peaks are also found directly from numerically integrated survival.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expn, lambertw

kB = sc.k / sc.e                       # eV/K
gamma = sc.physical_constants["electron gyromag. ratio"][0]
nodes, weights = np.polynomial.legendre.leggauss(80)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# Rough typical values for a small perpendicular CoFeB/MgO free layer
diameter, thickness = 20e-9, 1.5e-9    # m
K, Ms, damping = 4.0e5, 1.0e6, 0.01    # J/m^3, A/m, 1
h, f0, T0, r0 = 0.20, 1.0e9, 300.0, 1.0
stiffness, Tc = 1.0e-11, 1000.0        # J/m, K
V = np.pi * diameter**2 * thickness / 4
KV = K * V / sc.e
E = KV * (1 - h)**2


def arrhenius(T, barrier=E, attempt=f0):
    return attempt * np.exp(-barrier / (kB * T))


def hazard_numeric(rate, r, T, start=T0):
    half = (T - start) / 2
    return half * np.dot(weights, rate(start + half * (nodes + 1))) / r


def survival_numeric(rate, r, T, start=T0):
    return np.exp(-hazard_numeric(rate, r, T, start))


def peak_numeric(rate, r, start=T0):
    """Steepest fall of the survival curve, from its second difference."""
    step = 0.1
    grid = np.arange(start + 1, 560.0, 1.0)
    s = np.array([survival_numeric(rate, r, T, start) for T in grid])
    drop = s[:-2] - s[2:]
    centre = grid[1 + np.argmax(drop)]

    def second(T):
        return (survival_numeric(rate, r, T + step, start)
                - 2 * survival_numeric(rate, r, T, start)
                + survival_numeric(rate, r, T - step, start))
    return brentq(second, centre - 2, centre + 2, xtol=1e-10)


def peak_formula(r, barrier=E, attempt=f0):
    Lam = attempt * barrier / (kB * r)
    return barrier / (2 * kB * lambertw(np.sqrt(Lam) / 2).real)


def hazard_closed(T, r):
    y, y0 = E / (kB * T), E / (kB * T0)
    return f0 * E / (kB * r) * (expn(2, y) / y - expn(2, y0) / y0)


# Closed hazard against quadrature
for T in (320.0, 360.0, 400.0, 450.0):
    assert np.isclose(hazard_closed(T, r0), hazard_numeric(arrhenius, r0, T),
                      rtol=1e-9)

# Peak positions, independence of the start, and slope of the rate plot
rates = np.array([0.1, 1.0, 10.0, 100.0])
peaks = np.array([peak_numeric(arrhenius, r) for r in rates])
formula_peaks = np.array([peak_formula(r) for r in rates])
assert np.max(abs(peaks - formula_peaks)) < 1e-3   # finite-difference bias
assert abs(peak_numeric(arrhenius, r0, 280.0) - peaks[1]) < 1e-4
E_plot = -kB * np.polyfit(1 / peaks, np.log(rates / peaks**2), 1)[0]
assert abs(E_plot / E - 1) < 1e-4

Tp = peak_formula(r0)
x = E / (kB * Tp)
w = Tp / x
slope = Tp / (x + 2)

# First and second derivatives with respect to ln r
L = 0.5
up = peak_numeric(arrhenius, r0 * np.exp(L))
down = peak_numeric(arrhenius, r0 * np.exp(-L))
assert abs((up - down) / (2 * L) / slope - 1) < 1e-3
curvature = 2 * Tp * (x + 1) / (x + 2)**3
assert abs((up - 2 * peaks[1] + down) / L**2 / curvature - 1) < 0.02

# The logarithmic law holds over a wider range for 1/Tp than for Tp
logs = np.log(rates / r0)
linear_law = Tp + slope * logs
reciprocal_law = 1 / (1 / Tp - kB / E * x / (x + 2) * logs)
for i in (0, 2, 3):
    assert abs(reciprocal_law[i] - peaks[i]) < abs(linear_law[i] - peaks[i])

# Response of the peak to the barrier
dE = 0.01
hi = peak_numeric(lambda T: arrhenius(T, E * (1 + dE)), r0)
lo = peak_numeric(lambda T: arrhenius(T, E * (1 - dE)), r0)
response = np.log(hi / lo) / np.log((1 + dE) / (1 - dE))
assert abs(response - (x + 1) / (x + 2)) < 1e-3

# Random switching of many identical bits in small temperature steps
rng = np.random.default_rng(7)
bits, dT = 100000, 0.02
left, distance = bits, 0.0
for T in np.arange(T0, 440.0, dT):
    chance = min(1.0, arrhenius(T + dT / 2) * dT / r0)
    left -= rng.binomial(left, chance)
    distance = max(distance,
                   abs(left / bits - np.exp(-hazard_closed(T + dT, r0))))
assert distance < 1.95 / np.sqrt(bits)


# Limiting shape: the largest error must halve when x doubles
def shape_error(xp):
    z = np.linspace(-6, 3, 2001)
    y = xp / (1 + z / xp)
    scaled = np.exp(xp - y - xp**2 * np.exp(xp) * expn(2, y) / y)
    return np.max(abs(scaled - np.exp(z - np.exp(z))))


error_ratio = shape_error(100.0) / shape_error(200.0)
assert abs(error_ratio - 2) < 0.15
peak_hazard = x * np.exp(x) * expn(2, x)
assert abs(peak_hazard * (x + 2) / x - 1) < 3 / x**2


def density(T):
    return arrhenius(T) / r0 * survival_numeric(arrhenius, r0, T)


top = density(Tp)
T_low = brentq(lambda T: density(T) - top / 2, T0 + 1, Tp)
T_high = brentq(lambda T: density(T) - top / 2, Tp, Tp + 5 * w)
fwhm = T_high - T_low
half_level = lambda z: z - np.exp(z) + 1 + np.log(2)
fwhm_limit = w * (brentq(half_level, 0, 3) - brentq(half_level, -5, 0))
assert abs(fwhm / fwhm_limit - 1) < 3 / x

# Softening: m = 1-(T/Tc)^1.5, K ~ m^2, anisotropy field ~ m, fixed field
magnet = lambda T: 1 - (T / Tc)**1.5


def soft_barrier(T):
    m = magnet(T) / magnet(300.0)
    return KV * m**2 * (1 - h / m)**2


soft_rate = lambda T: f0 * np.exp(-soft_barrier(T) / (kB * T))
Ts = peak_numeric(soft_rate, r0)
d = 0.5
E1 = (soft_barrier(Ts + d) - soft_barrier(Ts - d)) / (2 * d)
E2 = (soft_barrier(Ts + d) - 2 * soft_barrier(Ts)
      + soft_barrier(Ts - d)) / d**2
E_star = soft_barrier(Ts) - Ts * E1
soft_slope = Ts / (E_star / (kB * Ts) + 2 + Ts**2 * E2 / E_star)
L = 0.25
Tu = peak_numeric(soft_rate, r0 * np.exp(L))
Td = peak_numeric(soft_rate, r0 * np.exp(-L))
assert abs((Tu - Td) / (2 * L) / soft_slope - 1) < 2e-3
E_app = -kB * (2 * L - 2 * np.log(Tu / Td)) / (1 / Tu - 1 / Td)
assert abs(E_app / (E_star + kB * Ts**3 * E2 / E_star) - 1) < 2e-3
f_app = r0 * E_app / (kB * Ts**2) * np.exp(E_app / (kB * Ts))

# Prefactor: mean first-passage time of u = cos(angle), against its
# high-barrier formula for a field along the easy axis
Bk = 2 * K / Ms
gilbert = damping / (1 + damping**2)


def axial_prefactor(T):
    sigma = KV / (kB * T)
    return gilbert * gamma * Bk * np.sqrt(sigma / np.pi) * (1 - h**2) * (1 - h)


count = 200000
du = 1.9 / count
u = -0.9 + (np.arange(count) + 0.5) * du
sigma = KV / (kB * Tp)
energy = -sigma * u**2 + 2 * sigma * h * u
boltz = np.exp(-energy)
inner = (np.cumsum(boltz[::-1])[::-1] - boltz / 2) * du
diffusion = gilbert * gamma * sc.k * Tp / (Ms * V)
passage = np.sum(np.exp(energy) / (1 - u**2) * inner) * du / diffusion
f_passage = np.exp(E / (kB * Tp)) / passage
assert abs(f_passage / axial_prefactor(Tp) - 1) < 0.08   # order 1/sigma
T_axial = peak_numeric(
    lambda T: axial_prefactor(T) * np.exp(-E / (kB * T)), r0)

# Straight wall swept across the disc in the same field (rough estimate)
R = diameter / 2
pos = np.linspace(-R, R, 4001)
swept = R**2 * (np.arcsin(pos / R) + np.pi / 2) + pos * np.sqrt(R**2 - pos**2)
wall = (4 * np.sqrt(stiffness * K) * thickness * 2 * np.sqrt(R**2 - pos**2)
        - 4 * K * h * thickness * swept)
wall_barrier = np.max(wall) / sc.e
assert wall_barrier > E
return_ratio = np.exp(-(KV * (1 + h)**2 - E) / (kB * Tp))
assert return_ratio < 1e-6
T_tunnel = sc.hbar * gamma * Bk / (2 * np.pi * sc.k)
assert T_tunnel < 0.01 * Tp

show("Disc diameter", diameter * 1e9, "nm")
show("Disc thickness", thickness * 1e9, "nm")
show("Effective anisotropy K", K / 1e6, "MJ/m^3")
show("Magnetization", Ms / 1e6, "MA/m")
show("Damping", damping)
show("Field / anisotropy field h", h)
show("Anisotropy field", Bk, "T")
show("Attempt frequency f0", f0, "1/s")
show("Starting temperature", T0, "K")
show("Volume", V * 1e27, "nm^3")
show("Zero-field barrier KV", KV, "eV")
show("Barrier in field E", E, "eV")
show("E/kB", E / kB, "K", ".1f")
show("Mean lifetime at 300 K in field", 1 / arrhenius(300.0), "s")
show("Mean lifetime at 300 K, zero field", 1 / arrhenius(300.0, KV), "s")
Lam = f0 * E / (kB * r0)
show("Lambda at 1 K/s", Lam)
show("ln Lambda", np.log(Lam), "", ".3f")
show("x at peak", x, "", ".3f")
show("x from ln Lam - 2 ln ln Lam",
     np.log(Lam) - 2 * np.log(np.log(Lam)), "", ".3f")
show("Peak Tp at 1 K/s", Tp, "K", ".2f")
show("Peak from survival curve", peaks[1], "K", ".2f")
show("Width parameter w", w, "K", ".2f")
show("Full width at half maximum", fwhm, "K", ".2f")
show("Same, limiting shape", fwhm_limit, "K", ".2f")
show("Peak density", top, "1/K")
show("Fraction switched at peak", 1 - survival_numeric(arrhenius, r0, Tp))
show("dTp/d(ln r)", slope, "K", ".2f")
show("Tp change per decade, local", slope * np.log(10), "K", ".2f")
print("Rate (K/s): Tp | linear law | reciprocal law (K)")
for r, a, b, c in zip(rates, formula_peaks, linear_law, reciprocal_law):
    print(f"{r:g}: {a:.2f} | {b:.2f} | {c:.2f}")
show("Barrier from rate plot", E_plot, "eV")
show("Simulated bits", bits, "", "d")
show("Largest survival deviation", distance)
show("Shape error ratio, x=100 to x=200", error_ratio)
show("Softening: assumed Tc", Tc, "K")
show("Softening: peak at 1 K/s", Ts, "K", ".2f")
show("Softening: peak shift", Ts - Tp, "K", ".2f")
show("Softening: barrier at its peak", soft_barrier(Ts), "eV")
show("Softening: E* = E - T E'", E_star, "eV")
show("Softening: dTp/d(ln r)", soft_slope, "K", ".2f")
show("Softening: barrier from rate plot", E_app, "eV")
show("Softening: f0 from rate plot", f_app, "1/s", ".2e")
show("Prefactor, first passage at Tp", f_passage, "1/s")
show("Prefactor, axial formula at Tp", axial_prefactor(Tp), "1/s")
show("Peak shift, axial prefactor", T_axial - Tp, "K", ".2f")
show("Peak shift, barrier +5 %", peak_formula(r0, 1.05 * E) - Tp, "K", ".2f")
show("Return rate / escape rate at Tp", return_ratio, "", ".1e")
show("Exchange stiffness", stiffness * 1e12, "pJ/m")
show("Wall width", np.pi * np.sqrt(stiffness / K) * 1e9, "nm")
show("Straight-wall barrier in field", wall_barrier, "eV")
show("Tunnelling crossover, rough", T_tunnel, "K", ".2f")
print("all tests passed")
```

Printed output:

```
Disc diameter: 20 nm
Disc thickness: 1.5 nm
Effective anisotropy K: 0.4 MJ/m^3
Magnetization: 1 MA/m
Damping: 0.01
Field / anisotropy field h: 0.2
Anisotropy field: 0.8 T
Attempt frequency f0: 1e+09 1/s
Starting temperature: 300 K
Volume: 471.2 nm^3
Zero-field barrier KV: 1.176 eV
Barrier in field E: 0.753 eV
E/kB: 8737.7 K
Mean lifetime at 300 K in field: 4458 s
Mean lifetime at 300 K, zero field: 5.811e+10 s
Lambda at 1 K/s: 8.738e+12
ln Lambda: 29.799
x at peak: 23.486
x from ln Lam - 2 ln ln Lam: 23.010
Peak Tp at 1 K/s: 372.04 K
Peak from survival curve: 372.04 K
Width parameter w: 15.84 K
Full width at half maximum: 36.66 K
Same, limiting shape: 38.75 K
Peak density: 0.02511 1/K
Fraction switched at peak: 0.6023
dTp/d(ln r): 14.60 K
Tp change per decade, local: 33.61 K
Rate (K/s): Tp | linear law | reciprocal law (K)
0.1: 341.12 | 338.43 | 341.21
1: 372.04 | 372.04 | 372.04
10: 408.84 | 405.65 | 408.99
100: 453.30 | 439.27 | 454.09
Barrier from rate plot: 0.753 eV
Simulated bits: 100000
Largest survival deviation: 0.002133
Shape error ratio, x=100 to x=200: 1.981
Softening: assumed Tc: 1000 K
Softening: peak at 1 K/s: 342.98 K
Softening: peak shift: -29.06 K
Softening: barrier at its peak: 0.6729 eV
Softening: E* = E - T E': 1.314 eV
Softening: dTp/d(ln r): 7.38 K
Softening: barrier from rate plot: 1.314 eV
Softening: f0 from rate plot: 2.64e+18 1/s
Prefactor, first passage at Tp: 3.552e+09 1/s
Prefactor, axial formula at Tp: 3.697e+09 1/s
Peak shift, axial prefactor: -18.80 K
Peak shift, barrier +5 %: 17.86 K
Return rate / escape rate at Tp: 1.8e-13
Exchange stiffness: 10 pJ/m
Wall width: 15.71 nm
Straight-wall barrier in field: 1.138 eV
Tunnelling crossover, rough: 0.17 K
all tests passed
```
